# Can a dopant move up its own concentration gradient?: a program that tests the result

```python
"""Uphill dopant motion in the built-in field of another dopant profile.

Result under test: J = -D [ C' + z (C/S) N' ],  S = sqrt(N^2 + 4 ni^2),
with C the dopant concentration, z its charge sign, N the net doping of all
species, ni the intrinsic density and D the diffusivity. A second profile can
make J point up the gradient of C; a lone dopant cannot do this.
Internal units: nm, s, concentrations in ni, potential phi in kT/q.
The independent road is biased hopping in a numerical Poisson potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfc

# Rough inputs: phosphorus in silicon beside a slower model donor
T = 1273.0
ni_cm3 = 1.0e19
eps_r = 11.7
D = np.array([1.0, 0.1])            # phosphorus, slow donor (nm^2/s)
P0, H0 = 0.1, 5.0                   # initial densities in units of ni
edge, width = 100.0, 10.0           # heavy-layer edge and smoothing (nm)
M, dx = 400, 1.0
x = (np.arange(M) + 0.5) * dx
faces = np.arange(1, M) * dx
donors = np.array([1.0, 1.0])

q = const.e
Vt = const.k * T / q
eps = eps_r * const.epsilon_0
debye = np.sqrt(eps * Vt / (2 * q * ni_cm3 * 1e6)) * 1e9
almost_neutral = 0.02               # artificial short screening length (nm)


def poisson(N, lam):
    """Solve lam^2 phi'' = sinh(phi) - N/2 with zero field at both ends."""
    phi = np.arcsinh(N / 2)
    a = lam**2 / dx**2
    for _ in range(60):
        step = np.diff(phi)
        lap = np.zeros(M)
        lap[:-1] += step
        lap[1:] -= step
        residual = a * lap - np.sinh(phi) + N / 2
        band = np.zeros((3, M))
        band[0, 1:] = a
        band[2, :-1] = a
        band[1] = -2 * a - np.cosh(phi)
        band[1, 0] += a
        band[1, -1] += a
        change = solve_banded((1, 1), band, -residual)
        phi = phi + change
        if np.max(np.abs(change)) < 1e-11:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def hop_rates(phi, z, diff):
    """Rates to the right and to the left across each face (1/s)."""
    bias = z * np.diff(phi) / 2
    return diff / dx**2 * np.exp(-bias), diff / dx**2 * np.exp(bias)


def hop_flux(C, phi, z=1.0, diff=1.0):
    right, left = hop_rates(phi, z, diff)
    return dx * (right * C[:-1] - left * C[1:])


def hop_run(C_start, z, diff, lam, t_end, steps):
    """Implicit hopping master equation; potential renewed at every step."""
    C = C_start.copy()
    dt = t_end / steps
    for _ in range(steps):
        phi = poisson(z @ C, lam)
        for s in range(2):
            right, left = hop_rates(phi, z[s], diff[s])
            band = np.zeros((3, M))
            band[1] = 1.0
            band[1, :-1] += dt * right
            band[1, 1:] += dt * left
            band[0, 1:] = -dt * left
            band[2, :-1] = -dt * right
            C[s] = solve_banded((1, 1), band, C[s])
    return C


def neutral_flux(C, z, diff, power=0):
    """Derived flux law; power sets D proportional to (n/ni)^power."""
    N = z @ C
    Nm = (N[1:] + N[:-1]) / 2
    Cm = (C[:, 1:] + C[:, :-1]) / 2
    S = np.sqrt(Nm**2 + 4)
    drive = np.diff(C, axis=1) + z[:, None] * Cm / S * np.diff(N)
    return -diff[:, None] * ((Nm + S) / 2)**power * drive / dx


def neutral_run(C_start, z, diff, times, power=0):
    def rate(t, y):
        J = neutral_flux(y.reshape(M, 2).T, z, diff, power)
        out = np.zeros((2, M))
        out[:, :-1] -= J / dx
        out[:, 1:] += J / dx
        return out.T.ravel()
    sol = solve_ivp(rate, (0, times[-1]), C_start.T.ravel(), method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-10, lband=3, uband=3)
    assert sol.success
    return [y.reshape(M, 2).T for y in sol.y.T]


# --- Flux law against hopping in the Poisson potential, wide profiles
wide = H0 / 2 * erfc((x - 200) / 60)
trial = P0 * (1 + 0.2 * np.tanh((x - 200) / 30))
J_hop = hop_flux(trial, poisson(trial + wide, debye))
J_law = neutral_flux(np.array([trial, wide]), donors, D)[0]
flux_error = np.max(np.abs(J_hop - J_law)) / np.max(np.abs(J_hop))
assert flux_error < 0.01

# --- A lone dopant: the field only enhances downhill diffusion
lone = H0 * np.exp(-(x / 100)**2)
factor = -hop_flux(lone, poisson(lone, debye)) / (np.diff(lone) / dx)
lone_mid = (lone[1:] + lone[:-1]) / 2
factor_law = 1 + lone_mid / np.sqrt(lone_mid**2 + 4)
assert np.max(np.abs(factor - factor_law)) < 0.01
assert factor.min() > 0.999 and factor.max() < 2

# --- Largest gradient that can be climbed: zero of the hopping flux
mid = M // 2 - 1


def flux_at_middle(b):
    C = P0 * (1 + b * np.tanh((x - 200) / 30))
    return hop_flux(C, poisson(C + wide, debye))[mid]


b_zero = brentq(flux_at_middle, 0.0, 0.95)
slope_found = P0 * b_zero / 30
N_mid = P0 + H0 / 2
S_mid = np.sqrt(N_mid**2 + 4)
slope_law = H0 / (60 * np.sqrt(np.pi)) / (1 + S_mid / P0)
assert abs(slope_found / slope_law - 1) < 0.01

# --- Frozen sharp step: donor expelled, acceptor drawn in
sharp = np.where(x < edge, H0, 0.0)
sharp_error = 0.0
for sign in (1.0, -1.0):
    trace = 1e-3
    out = hop_run(np.array([np.full(M, trace), sharp]),
                  np.array([sign, 1.0]), np.array([1.0, 0.0]),
                  almost_neutral, 600.0, 600)[0] / trace
    k = np.exp(-sign * np.arcsinh(H0 / 2))
    side = np.where(x > edge, 1.0, -1.0)
    law = 1 + side * (1 - k) / (1 + k) * erfc(
        np.abs(x - edge) / (2 * np.sqrt(600.0)))
    sharp_error = max(sharp_error, np.max(np.abs(out - law)))
    inside, outside = out[x < edge][-1], out[x > edge][0]
    assert (outside - inside) * sign > 0
assert sharp_error < 0.03

# --- Main example: both donors mobile
start = np.array([np.full(M, P0),
                  H0 / 2 * erfc((x - edge) / width) + 1e-6])
times = np.unique(np.concatenate([
    [0, 10, 59, 60, 61, 600, 3600, 36000, 2e6], np.logspace(0, 6.3, 190)]))
history = neutral_run(start, donors, D, times)


def state(t):
    return history[int(np.argmin(np.abs(times - t)))]


now = state(60)
peak60 = now[0].max() / P0
span60 = np.ptp(now[0])
hop_neutral = hop_run(start, donors, D, almost_neutral, 60.0, 300)
run_error = np.max(np.abs(hop_neutral[0] - now[0])) / span60
assert run_error < 0.02
hop_real = hop_run(start, donors, D, debye, 60.0, 300)
peak_space_charge = hop_real[0].max() / P0
peak_hop_neutral = hop_neutral[0].max() / P0

# --- Uphill flux at 60 s, confirmed by mass balance
J60 = neutral_flux(now, donors, D)
grad = np.diff(now[0]) / dx
uphill = J60[0] * grad > 0
f = int(np.argmax(np.where(uphill, J60[0], 0.0)))
assert uphill[f] and grad[f] > 0
loss_rate = (state(59)[0][:f + 1].sum() - state(61)[0][:f + 1].sum()) * dx / 2
assert abs(loss_rate / J60[0, f] - 1) < 0.01
J_fick = -D[0] * grad[f]
J_field = J60[0, f] - J_fick

# --- The flux runs down the gradient of C*n, even where it climbs C
N_now = now.sum(axis=0)
n_now = (N_now + np.sqrt(N_now**2 + 4)) / 2
J_product = -D[0] * np.diff(now[0] * n_now) / dx / (
    (n_now[1:] + n_now[:-1]) / 2)
assert np.max(np.abs(J_product - J60[0])) < 0.02 * np.max(np.abs(J60[0]))


# --- Free energy falls at the rate set by the dissipation
def free_energy(C):
    C = np.maximum(C, 1e-14)
    phi = np.arcsinh(C.sum(axis=0) / 2)
    carriers = np.exp(phi) * (phi - 1) + np.exp(-phi) * (-phi - 1)
    return dx * (np.sum(C * (np.log(C) - 1)) + carriers.sum())


fall = (free_energy(state(59)) - free_energy(state(61))) / 2
C_face = np.maximum((now[:, 1:] + now[:, :-1]) / 2, 1e-14)
dissipation = np.sum(J60**2 / (D[:, None] * C_face)) * dx
assert fall > 0 and abs(fall / dissipation - 1) < 0.02

# --- Transience: the heavy layer loses phosphorus, then regains it
dose = np.array([C[0][x < edge].sum() * dx for C in history])
turn = int(np.argmin(dose))
assert 0 < turn < len(times) - 1
final = history[-1]
final_spread = np.ptp(final[0]) / P0
assert final_spread < 0.01 and np.ptp(final[1]) < 0.01 * final[1].mean()

# --- Sizes of neglected effects
phi_in, phi_out = np.arcsinh((H0 + P0) / 2), np.arcsinh(P0 / 2)
exponent = phi_in - phi_out
phi_start = poisson(start.sum(axis=0), debye)
field_real = np.max(np.abs(np.diff(phi_start))) / dx * Vt * 10
phi_neutral = np.arcsinh(start.sum(axis=0) / 2)
field_neutral = np.max(np.abs(np.diff(phi_neutral))) / dx * Vt * 10
hop_bias = field_real / 10 * 0.235 / (2 * Vt)

Nc = 2 * (2 * np.pi * 1.08 * const.m_e * const.k * T
          / const.h**2)**1.5 * 1e-6


def degeneracy_shift(n_cm3):
    """Reduced Fermi level minus its Boltzmann value."""
    def density(eta):
        g = quad(lambda u: 2 * u * u / (1 + np.exp(u * u - eta)), 0, 8)[0]
        return 2 / np.sqrt(np.pi) * g
    eta = brentq(lambda e: density(e) - n_cm3 / Nc, -12, 5)
    return eta - np.log(n_cm3 / Nc)


n_in, n_out = ni_cm3 * np.exp(phi_in), ni_cm3 * np.exp(phi_out)
degeneracy = degeneracy_shift(n_in) - degeneracy_shift(n_out)


def screening_energy(phi):
    """Debye-Hueckel energy of one charge, screened by carriers (eV)."""
    carriers = 2 * np.cosh(phi) * ni_cm3 * 1e6
    length = np.sqrt(eps * Vt / (q * carriers))
    return q / (8 * np.pi * eps * length)


screening = -2 * (screening_energy(phi_in) - screening_energy(phi_out)) / Vt
corrected = exponent + degeneracy + screening
assert corrected > 0
b = 0.045 / Vt                      # rough donor binding energy over kT
neutral_ratio = 2 * n_in / Nc * (np.exp(b) - 1 - b)
ratio_low_ni = np.exp(np.arcsinh((H0 + P0) / 1.4) - np.arcsinh(P0 / 1.4))

peak_variant = []
for power in (1, 2):
    C = neutral_run(start, donors, D, np.array([0.0, 60.0]), power)[-1]
    J = neutral_flux(C, donors, D, power)[0]
    assert np.any((J > 0.01 * J.max()) & (np.diff(C[0]) > 0))
    peak_variant.append(C[0].max() / P0)

to_flux = ni_cm3 * 1e-7             # ni nm/s to cm^-2 s^-1
print(f"Temperature: {T:.0f} K; kT/q: {Vt:.4f} V")
print(f"Intrinsic density (rough): {ni_cm3:.1e} cm^-3")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Initial phosphorus: {P0*ni_cm3:.1e} cm^-3")
print(f"Heavy donor plateau: {H0*ni_cm3:.1e} cm^-3")
print(f"Diffusivities P, heavy donor: {D[0]:.1f}, {D[1]:.1f} nm^2/s")
print(f"Region, edge, edge width: {M*dx:.0f}, {edge:.0f}, {width:.0f} nm")
print(f"Intrinsic Debye length: {debye:.2f} nm")
print(f"Peak initial field, Poisson: {field_real:.4f} MV/cm")
print(f"Peak initial field, neutral: {field_neutral:.4f} MV/cm")
print(f"Electron ratio n_in/n_out: {np.exp(exponent):.3f}")
k_main = np.exp(-exponent)
print(f"Sharp-step estimate C_out/C0: {2/(1+k_main):.3f}")
print(f"Sharp-step estimate C_in/C0: {2*k_main/(1+k_main):.3f}")
for t in (10, 60, 600, 3600, 36000):
    C = state(t)[0]
    print(f"t={t} s: max P/P0 {C.max()/P0:.3f} at {x[C.argmax()]:.1f} nm,"
          f" min {C.min()/P0:.3f} at {x[C.argmin()]:.1f} nm")
print(f"Uphill face at 60 s: x = {faces[f]:.0f} nm")
P_face = (now[0, f] + now[0, f + 1]) / 2
print(f"P there: {P_face*ni_cm3:.3e} cm^-3")
print(f"P gradient there: {grad[f]*ni_cm3:.3e} cm^-3/nm")
print(f"Gradient part of flux: {J_fick*to_flux:.3e} cm^-2 s^-1")
print(f"Field part of flux: {J_field*to_flux:.3e} cm^-2 s^-1")
print(f"Total flux: {J60[0,f]*to_flux:.3e} cm^-2 s^-1")
print(f"Flux from mass balance: {loss_rate*to_flux:.3e} cm^-2 s^-1")
print(f"Least P dose in first 100 nm: {dose[turn]/dose[0]:.3f} of initial")
print(f"Time of least dose: {times[turn]:.0f} s (time grid about 8%)")
print(f"P spread/P0 at {times[-1]:.2e} s: {final_spread:.1e}")
print(f"Free-energy fall / dissipation at 60 s: {fall/dissipation:.4f}")
print(f"Lone-dopant factor: {factor.min():.3f} to {factor.max():.3f}")
print(f"Threshold slope, hopping/law: {slope_found/slope_law:.4f}")
print(f"Flux law error, wide profile: {100*flux_error:.2f} % of peak")
print(f"Sharp-step law error: {sharp_error:.4f} of C0")
print(f"Neutral run against hopping: {100*run_error:.2f} % of P span")
print(f"Peak P/P0 at 60 s, hopping, neutral: {peak_hop_neutral:.3f}")
print(f"Peak P/P0 at 60 s, hopping, real Debye: {peak_space_charge:.3f}")
print(f"Peak P/P0 at 60 s, D ~ n/ni: {peak_variant[0]:.3f}")
print(f"Peak P/P0 at 60 s, D ~ (n/ni)^2: {peak_variant[1]:.3f}")
print(f"Drive ln(n_in/n_out): {exponent:.3f}")
print(f"Degeneracy change of drive: {degeneracy:+.3f}")
print(f"Self-energy part of screening change (estimate): {screening:+.3f}")
print(f"Drive with these two changes: {corrected:.3f}")
print(f"Neutral/ionised donors (estimate): {neutral_ratio:.3f}")
print(f"Hop bias qEa/(2kT), a=0.235 nm: {hop_bias:.4f}")
print(f"n_in/n_out if ni = 7e18 cm^-3: {ratio_low_ni:.2f}")
print(f"Cancelling interstitial ratio out/in: {np.exp(exponent):.2f}")
print("OK")
```

It prints:

```
Temperature: 1273 K; kT/q: 0.1097 V
Intrinsic density (rough): 1.0e+19 cm^-3
Relative permittivity (rough): 11.7
Initial phosphorus: 1.0e+18 cm^-3
Heavy donor plateau: 5.0e+19 cm^-3
Diffusivities P, heavy donor: 1.0, 0.1 nm^2/s
Region, edge, edge width: 400, 100, 10 nm
Intrinsic Debye length: 1.88 nm
Peak initial field, Poisson: 0.0998 MV/cm
Peak initial field, neutral: 0.1056 MV/cm
Electron ratio n_in/n_out: 5.031
Sharp-step estimate C_out/C0: 1.668
Sharp-step estimate C_in/C0: 0.332
t=10 s: max P/P0 1.076 at 110.5 nm, min 0.940 at 95.5 nm
t=60 s: max P/P0 1.239 at 113.5 nm, min 0.814 at 94.5 nm
t=600 s: max P/P0 1.411 at 128.5 nm, min 0.686 at 86.5 nm
t=3600 s: max P/P0 1.439 at 163.5 nm, min 0.627 at 60.5 nm
t=36000 s: max P/P0 1.475 at 375.5 nm, min 0.455 at 0.5 nm
Uphill face at 60 s: x = 108 nm
P there: 1.133e+18 cm^-3
P gradient there: 3.535e+16 cm^-3/nm
Gradient part of flux: -3.535e+09 cm^-2 s^-1
Field part of flux: 8.060e+09 cm^-2 s^-1
Total flux: 4.525e+09 cm^-2 s^-1
Flux from mass balance: 4.525e+09 cm^-2 s^-1
Least P dose in first 100 nm: 0.475 of initial
Time of least dose: 21544 s (time grid about 8%)
P spread/P0 at 2.00e+06 s: 3.1e-08
Free-energy fall / dissipation at 60 s: 1.0017
Lone-dopant factor: 1.000 to 1.929
Threshold slope, hopping/law: 0.9996
Flux law error, wide profile: 0.28 % of peak
Sharp-step law error: 0.0026 of C0
Neutral run against hopping: 0.04 % of P span
Peak P/P0 at 60 s, hopping, neutral: 1.239
Peak P/P0 at 60 s, hopping, real Debye: 1.223
Peak P/P0 at 60 s, D ~ n/ni: 1.460
Peak P/P0 at 60 s, D ~ (n/ni)^2: 1.878
Drive ln(n_in/n_out): 1.616
Degeneracy change of drive: +0.061
Self-energy part of screening change (estimate): -0.390
Drive with these two changes: 1.286
Neutral/ionised donors (estimate): 0.042
Hop bias qEa/(2kT), a=0.235 nm: 0.0107
n_in/n_out if ni = 7e18 cm^-3: 6.91
Cancelling interstitial ratio out/in: 5.03
OK
```
